# Microwave three-wave mixing: how the chiral signal responds to a change

Two resonant microwave pulses, the *drive* and the *twist*, excite two sides of a triangle of rotational levels. The molecules then carry an oscillating dipole at the frequency of the third side, the *listen* transition. This page derives that dipole for a chiral asymmetric top in a supersonic jet, fixes a reference experiment, and asks for the sign and size of the response to six changes. Each answer is given first by reasoning and then by calculation.

## Premises and conventions

**Molecule.** We use a model of the CHFClBr kind: a rigid chiral top with rotational constants $A>B>C$ in frequency units, without nuclear spins and without static fields. The unit vectors $\hat a,\hat b,\hat c$ along its principal axes form a right-handed set.

**Handedness.** Reversing two axes keeps the set right-handed, so the dipole components along $\hat a$ and $\hat b$ can be chosen positive. We write

$$\boldsymbol\mu=\mu_a\hat a+\mu_b\hat b+\sigma\mu_c\hat c,\qquad \mu_a,\mu_b,\mu_c>0,\quad \sigma=\pm1 .$$

Here $\sigma$ is the sign of the product of the three components. Reflection in the $ab$ plane leaves the moments of inertia unchanged and reverses $\sigma$, so $\sigma$ labels the enantiomer. If a fraction $s$ of the molecules has $\sigma=+1$, the enantiomeric excess is $\eta=2s-1$, the mean of $\sigma$.

**Jet.** The molecules start in a thermal distribution at rotational temperature $T$. There are no collisions, relaxation or Doppler dephasing during the sequence. All molecules see the same field amplitudes and phases, and their own radiation does not act back on them.

**Pulses.** Pulse $j$ is rectangular, lasts a time $\tau_j$ and has the field $\mathcal E_j\mathbf e_j\cos(\omega_jt+\varphi_j)$, with $\mathcal E_j>0$ and a real unit vector $\mathbf e_j$. The drive is $j=1$ and the twist is $j=2$. The pulses do not overlap, and their phases refer to one clock. Each is resonant with its own transition and couples no other. The interaction $-\boldsymbol\mu\cdot\mathbf E$ is treated in the rotating-wave approximation. The receiver picks out the dipole component along a unit vector $\mathbf e_3$.

## The loop and its sum over M

An overbar denotes the average over all orientations of the molecule, and wave functions are normalised with this average. The $J=0$ state $\lvert0\rangle$ is then the constant 1. The $J=1$ states can be written as

$$\lvert g,\mathbf u\rangle=\sqrt3\;\hat g\cdot\mathbf u,\qquad g=a,b,c,$$

where $\mathbf u$ is a laboratory vector. The choices $\mathbf u=\hat x,\hat y,\hat z$ give three orthonormal combinations of the $M$ states, so a sum over them is a sum over $M$.

The function $\hat g\cdot\mathbf u$ is unchanged by rotation about $\hat g$. With angular momenta in units of $\hbar$, it has $J_g^2=0$, while each of the other two squared components equals 1. The Hamiltonian $h(AJ_a^2+BJ_b^2+CJ_c^2)$ therefore gives the following energies to the three levels of our loop.

| Level | Label $J_{K_aK_c}$ | States | Energy divided by $h$ |
|---|---|---|---|
| 1 | $0_{00}$ | $\lvert0\rangle$ | $0$ |
| 2 | $1_{01}$ | $\lvert a,\mathbf u\rangle$ | $B+C$ |
| 3 | $1_{10}$ | $\lvert c,\mathbf u\rangle$ | $A+B$ |

The drive is at $\nu_{12}=B+C$, the twist at $\nu_{23}=A-C$, and the listen transition at their sum $\nu_{13}=A+B$.

The dipole matrix elements need two averages:

$$\overline{(\hat g\cdot\mathbf u)(\hat g'\cdot\mathbf v)}=\tfrac13\,\delta_{gg'}\,\mathbf u\cdot\mathbf v,\qquad \overline{(\hat a\cdot\mathbf u)(\hat b\cdot\mathbf v)(\hat c\cdot\mathbf w)}=\tfrac16\,\mathbf u\cdot(\mathbf v\times\mathbf w).$$

Both are unchanged when the laboratory vectors are rotated together, which makes the first a multiple of the scalar product and the second a multiple of the triple product. The constants follow from $\hat g\cdot\hat g'=\delta_{gg'}$ and $\hat a\cdot(\hat b\times\hat c)=1$, whose expansions in laboratory components have three and six terms. By the same argument a triple average with a repeated molecular axis vanishes. Hence

$$\langle a,\mathbf u\rvert\boldsymbol\mu\cdot\mathbf e\lvert0\rangle=\frac{\mu_a}{\sqrt3}\,\mathbf u\cdot\mathbf e,\qquad \langle c,\mathbf w\rvert\boldsymbol\mu\cdot\mathbf e\lvert a,\mathbf u\rangle=\frac{\mu_b}{2}\,\mathbf w\cdot(\mathbf u\times\mathbf e),\qquad \langle0\rvert\boldsymbol\mu\cdot\mathbf e\lvert c,\mathbf w\rangle=\frac{\sigma\mu_c}{\sqrt3}\,\mathbf e\cdot\mathbf w. \tag{1}$$

The drive is thus $a$-type, the twist $b$-type and the listen transition $c$-type. Multiplying the three elements around the loop and summing over $M$ gives

$$\sum_{\mathbf u,\mathbf w}\langle0\rvert\boldsymbol\mu\cdot\mathbf e_3\lvert c,\mathbf w\rangle\langle c,\mathbf w\rvert\boldsymbol\mu\cdot\mathbf e_2\lvert a,\mathbf u\rangle\langle a,\mathbf u\rvert\boldsymbol\mu\cdot\mathbf e_1\lvert0\rangle=\frac{\sigma\mu_a\mu_b\mu_c}{6}\,\Lambda,\qquad \Lambda=\mathbf e_1\cdot(\mathbf e_2\times\mathbf e_3).$$

The loop amplitude changes sign between enantiomers. It vanishes when the three polarisations lie in one plane, and its magnitude is largest when they are mutually orthogonal.

## The signal after two pulses

Take a lower state $\lvert l\rangle$ and an upper state $\lvert k\rangle$ joined by a real dipole element $d$. In the interaction picture the coupling is $-\tfrac12d\mathcal E\,e^{-i\varphi}\lvert k\rangle\langle l\rvert$ plus its Hermitian conjugate. A pulse of area $\theta=d\mathcal E\tau/\hbar$ gives

$$\lvert l\rangle\to\cos\tfrac\theta2\,\lvert l\rangle+ie^{-i\varphi}\sin\tfrac\theta2\,\lvert k\rangle,\qquad \lvert k\rangle\to\cos\tfrac\theta2\,\lvert k\rangle+ie^{i\varphi}\sin\tfrac\theta2\,\lvert l\rangle. \tag{2}$$

If the density matrix $\rho$ starts diagonal, with populations $p_l$ and $p_k$, the pulse creates the coherence

$$\langle k\rvert\rho\lvert l\rangle=\tfrac i2\,e^{-i\varphi}(p_l-p_k)\sin\theta. \tag{3}$$

By (1), the two areas in our loop are

$$\theta_1=\frac{\mu_a\mathcal E_1\tau_1}{\sqrt3\,\hbar},\qquad \theta_2=\frac{\mu_b\mathcal E_2\tau_2}{2\hbar}. \tag{4}$$

Let $p_1,p_2,p_3$ be the initial populations of a *single* $M$ state in each level.

**Drive.** The drive couples $\lvert0\rangle$ to $\lvert a,\mathbf e_1\rangle$. By (3) it creates the coherence $\tfrac i2e^{-i\varphi_1}(p_1-p_2)\sin\theta_1$ between them.

**Twist.** For each unit vector $\mathbf u$ perpendicular to $\mathbf e_2$, the twist couples $\lvert a,\mathbf u\rangle$ to $\lvert c,\mathbf u\times\mathbf e_2\rangle$ with the same area $\theta_2$. The state $\lvert a,\mathbf e_2\rangle$ is uncoupled, or *dark*. The part of $\mathbf e_1$ along $\mathbf e_2$ drops out of a cross product, so $\lvert a,\mathbf e_1\rangle$ acquires the level-3 part $ie^{-i\varphi_2}\sin(\theta_2/2)\,\lvert c,\mathbf e_1\times\mathbf e_2\rangle$. The twist leaves $\lvert0\rangle$ alone, so $\rho\lvert0\rangle$ evolves like a state vector, and

$$\langle c,\mathbf e_3\rvert\rho\lvert0\rangle=-\tfrac12(p_1-p_2)\sin\theta_1\,\sin\tfrac{\theta_2}{2}\;\Lambda\,e^{-i(\varphi_1+\varphi_2)}.$$

**Listen.** We restore the free evolution $e^{-2\pi i\nu_{13}t}$, multiply by the listen element $\sigma\mu_c/\sqrt3$, add the complex conjugate and average over the enantiomers. The mean dipole per molecule along $\mathbf e_3$ at the listen frequency is then $-S\cos(2\pi\nu_{13}t+\varphi_1+\varphi_2)$, with

$$\boxed{S=\frac{2\mu_c}{\sqrt3}\,\Lambda\,Q,\qquad Q=\frac\eta2\,(p_1-p_2)\sin\theta_1\,\sin\frac{\theta_2}{2}} \tag{5}$$

We call $S$ the signal and $Q$ the radiating coherence. The magnitude of $Q$ first reaches its maximum at $\theta_1=\pi/2$ and $\theta_2=\pi$. A change in the sign of $S$ is a phase shift of $\pi$ in the listen oscillation, measured against $\varphi_1+\varphi_2$.

For small areas, expanding the sines brings out the product of the dipole components:

$$S\simeq\eta\,\Lambda\,(p_1-p_2)\,\mu_a\mu_b\mu_c\,\frac{\mathcal E_1\tau_1\,\mathcal E_2\tau_2}{12\hbar^2}. \tag{6}$$

Equation (5) holds for this loop at any pulse areas under the premises above. Equation (6) needs $\theta_1,\theta_2\ll1$ in addition.

## The reference experiment

We assume the rotational constants $A$ = 6 GHz, $B$ = 2 GHz and $C$ = 1.5 GHz. We also assume the dipole components $\mu_a$ = 0.5 D, $\mu_b$ = 0.4 D and $\mu_c$ = 0.3 D, where D is the debye. All numbers below belong to this model and are not data on CHFClBr.

The jet has $T$ = 2 K and $s$ = 0.75, so $\eta$ = 0.50. The polarisations are $\mathbf e_1=\hat x$, $\mathbf e_2=\hat y$ and $\mathbf e_3=\hat z$, so $\Lambda=1$. Both pulses last 500 ns, and their amplitudes are set by (4) to give $\theta_1=\pi/2$ and $\theta_2=\pi$.

As a further premise we use the classical rotational partition function $Z$, the limiting form for $k_BT\gg hA$. Here $k_BT/hA$ = 6.9. The populations are

$$p_1=\frac1Z,\qquad p_2=\frac{e^{-h\nu_{12}/k_BT}}{Z},\qquad p_3=\frac{e^{-h\nu_{13}/k_BT}}{Z},\qquad Z=\sqrt{\frac{\pi(k_BT/h)^3}{ABC}}. \tag{7}$$

| Quantity | Reference value |
|---|---|
| Drive frequency $\nu_{12}$ | 3.50 GHz |
| Twist frequency $\nu_{23}$ | 4.50 GHz |
| Listen frequency $\nu_{13}$ | 8 GHz |
| Drive amplitude $\mathcal E_1$ | 344 V/m |
| Twist amplitude $\mathcal E_2$ | 993 V/m |
| Partition function $Z$ | 112 |
| Population difference $p_1-p_2$ | 7.17 × 10⁻⁴ |
| Radiating coherence $Q$ | 1.79 × 10⁻⁴ |
| Signal $S_0$ | 6.21 × 10⁻⁵ D |

The response to a change is the ratio $r=S/S_0$. Whatever a question does not mention keeps its reference value, including the field amplitudes and pulse lengths.

## Change 1: the other enantiomer takes the majority

*The fraction $s$ falls from 0.75 to 0.4. What happens to the signal?*

**Reasoning.** Both enantiomers have the same resonances and the same pulse areas, but their listen dipoles are opposite. They cancel in pairs, and the surplus radiates. The surplus now has the other handedness and is smaller than before, so the signal reverses and shrinks.

**Calculation.** The new excess is $\eta$ = −0.20. Equation (5) is linear in $\eta$, so $r$ = −0.40. The radiated power is proportional to $S^2$ and falls to 0.16 of its reference value. A sample with the opposite excess would give the same power, so the handedness has to be read from the phase. At $s=1/2$ the listen signal vanishes.

## Change 2: one pulse is too strong

*The amplitude of either the drive or the twist is multiplied by a factor $f>1$. Does the signal grow, and which pulse matters more?*

**Reasoning.** The reference drive already makes the largest possible 1–2 coherence. More field carries the pair towards exchanged populations, where there is no coherence. The reference twist has already moved all of the 1–2 coherence to the 1–3 transition, and more field starts to move it back. Either change therefore lowers the signal. Because we start from a maximum, a small error costs signal in second order. Doubling either field reaches a zero, beyond which the sign reverses.

**Calculation.** A changed drive gives $r=\sin(f\pi/2)$. A changed twist has $\theta_2=f\pi$, which enters (5) as a half angle and gives the same function. The two pulses are thus equally sensitive to a fractional error. With $f=1+\epsilon$,

$$r=\cos\frac{\pi\epsilon}{2}\simeq1-\frac{\pi^2\epsilon^2}{8}.$$

For $f$ = 1.1 the loss is 1.23 %, and for $f$ = 1.5 the response is $r$ = 0.707. At $f=2$ the signal is zero. At $f=3$ we get $r=-1$, the same signal that the reference pulses give for the opposite excess.

To assign handedness we therefore need to know the range of the areas. For $0<\theta_1<\pi$ and $0<\theta_2<2\pi$, both sines in (5) are positive and $S$ has the sign of $\eta\Lambda$.

## Change 3: the twist polarisation is turned

*The twist polarisation is turned in the $xy$ plane, so that its angle $\chi$ to the drive polarisation falls from $\pi/2$ to $\pi/6$. How much signal remains, and can more twist field recover the rest?*

**Reasoning.** The drive prepares a coherence with $\lvert a,\hat x\rangle$. The turned twist splits this state into a dark part of amplitude $\cos\chi$ and a coupled part of amplitude $\sin\chi$. The coupled part still sees the full area $\pi$ and is transferred completely, while the dark part stays behind. We expect half the signal with unchanged sign. The dark part stays uncoupled at any field strength, so more field cannot help.

**Calculation.** With $\mathbf e_2=(\cos\chi,\sin\chi,0)$ the triple product is $\Lambda=\sin\chi$, and $\theta_2$ does not contain $\chi$. Hence $r=\sin\chi$ = 0.500. Doubling $\mathcal E_2$, which would restore the field component along $\hat y$, makes $\theta_2=2\pi$ and removes the signal altogether.

Turning further, to $\chi=0$, makes the polarisations coplanar and gives $r=0$. At $\chi=-\pi/6$ the three polarisations form a left-handed set and $r=-1/2$. The signal depends on the product $\eta\Lambda$, so reversing the handedness of the polarisations has the same effect as exchanging the enantiomers.

## Change 4: one dipole component is halved

*The model molecule is replaced by one with the same rotational constants and half of one dipole component. Does the signal halve?*

**Reasoning.** The three components have different jobs. The component $\mu_c$ sets how strongly a given coherence radiates, so halving it halves the signal. The components $\mu_a$ and $\mu_b$ set the pulse areas, so halving one of them acts like halving a field. The sine is flat near its maximum, and the loss should be less than one half. The sign is unchanged in all three cases, because $\sigma$ is.

**Calculation.** Halving $\mu_c$ gives $r=1/2$, and no adjustment of the pulses recovers the loss, since $Q$ is already at its maximum. Halving $\mu_b$ gives $\theta_2=\pi/2$ and $r=\sin(\pi/4)$ = 0.707. Raising the twist amplitude to 1990 V/m then restores $r=1$. Halving $\mu_a$ gives $\theta_1=\pi/4$ and the same loss, which a doubled drive repairs.

For comparison, start from pulses with 0.1 times the reference amplitudes. Halving $\mu_b$ then multiplies the signal by 0.502, close to the $1/2$ of (6). Proportionality to $\mu_a\mu_b\mu_c$ is therefore the weak-pulse limit. With both areas held at their optimum, the size of the signal is proportional to $\mu_c$ and independent of $\mu_a$ and $\mu_b$.

## Change 5: the jet is warmer

*The rotational temperature doubles to 4 K. By what factor does the signal per molecule fall?*

**Reasoning.** Temperature enters (5) through $p_1-p_2$, in two ways. The molecules spread over more states, so $p_1$ falls as $T^{-3/2}$. The two driven states also become more nearly equal in population. For $h\nu_{12}\ll k_BT$ their relative difference is about $h\nu_{12}/k_BT$, which adds a factor $T^{-1}$. We expect $r\approx2^{-5/2}$ = 0.177. The sign stays, because $p_1>p_2$ at any positive temperature.

**Calculation.** Let $\xi=h\nu_{12}/k_BT$ at the reference temperature, so that $\xi$ = 0.0840. Equation (7) gives

$$r=2^{-3/2}\,\frac{1-e^{-\xi/2}}{1-e^{-\xi}}=\frac{2^{-3/2}}{1+e^{-\xi/2}}.$$

The population difference falls to 1.29 × 10⁻⁴, and $r$ = 0.180. This lies above the estimate because the denominator is less than 2. An unchanged jet with the excess reduced to 0.090 would give the same signal. Comparing two values of $\eta$ through their signals therefore requires equal or known temperatures.

## Change 6: the pulses come in the opposite order

*The twist is sent before the drive, with amplitudes and phases unchanged. Is there still a signal?*

**Reasoning.** A pulse of area $\pi$ acting on thermal populations exchanges them and creates no coherence. The drive that follows makes a 1–2 coherence, but nothing carries it to the listen transition. The signal should vanish.

In this order the source is $p_2-p_3$, and the magnitude of the signal is largest when the first pulse has area $\pi/2$ and the second $\pi$. For gaps small compared with $k_BT$, population differences are nearly proportional to the gaps, which suggests a magnitude of $\nu_{23}/\nu_{12}$ = 1.29. The second pulse now acts on the bra of $\lvert c\rangle\langle a\rvert$, whereas before it acted on the ket of $\lvert a\rangle\langle0\rvert$. Its factor $i$ becomes $-i$, so the sign should reverse.

**Calculation.** By (1) and (3), the twist creates

$$\langle c,\mathbf e_3\rvert\rho\lvert a,\mathbf e_1\rangle=\tfrac i2\,e^{-i\varphi_2}(p_2-p_3)\sin\theta_2\;\Lambda .$$

By the conjugate of (2), the drive converts $\langle a,\mathbf e_1\rvert$ into $\langle0\rvert$ with amplitude $-ie^{-i\varphi_1}\sin(\theta_1/2)$. The steps that led to (5) now give

$$S_{\rm rev}=-\frac{\mu_c}{\sqrt3}\,\eta\,\Lambda\,(p_2-p_3)\sin\theta_2\,\sin\frac{\theta_1}{2}.$$

At the reference area $\theta_2=\pi$ this is zero. With the twist amplitude halved and the drive amplitude doubled, $\theta_2=\pi/2$ and $\theta_1=\pi$, and

$$r=-\frac{p_2-p_3}{p_1-p_2}.$$

Here $p_2-p_3$ = 8.37 × 10⁻⁴, so $r$ = −1.17. The magnitude lies below the estimate because the Boltzmann factor falls less steeply across the upper gap than across the lower one. In this model the reversed sequence, once retuned, gives a larger signal than the reference sequence and the opposite phase for the same sample.

## The responses side by side

| Change | Expected from reasoning | Calculated $r$ |
|---|---|---|
| Fraction $s$ lowered to 0.4 | reversed and smaller | −0.400 |
| Either field multiplied by 1.1 | second-order loss | 0.988 |
| Either field doubled | no signal | 0 |
| Either field tripled | reversed | −1 |
| Twist polarisation at $\chi=\pi/6$ | halved | 0.500 |
| $\mu_a$ or $\mu_b$ halved | less than half lost | 0.707 |
| $\mu_c$ halved | halved | 1/2 |
| Temperature doubled | about 0.177 | 0.180 |
| Order reversed, same areas | no signal | 0 |
| Order reversed, areas exchanged | about −1.29 | −1.17 |